**Corbino disc: magnetoresistance of a single Drude species**

For an annular sheet with ring contacts at radii a and b, the program tests R(B) = (1 + μ²B²) ln(b/a) / (2π n e μ), where n is the sheet density, μ the mobility, e the elementary charge and B the normal field. It obtains the conductivity tensor by integrating electron orbits and passes it to a finite-element solution that does not assume a radial field. It asserts that the potential, resistance, heat shares and circulating current agree with the formulas, and that a traced current line has the predicted turning angle and length. It also asserts that side probes on a long bar see no magnetoresistance, that a radial cut lowers the rise, and that a cut disc equivalent to a square follows √(1 + μ²B²). For a GaAs electron gas with rough typical parameters, the formula gives 45.9 ohm at zero field and 229.5 ohm at 0.2 T, where the finite elements give 229.47 ohm. With one radial cut the ratio R(B)/R(0) at 0.2 T falls from 5.00 to 3.89. The output also sizes neglected effects: the assumed contact resistance lowers the ratio by 0.86 %, and electron interactions enter at the order of 1 %.

## Verification by program

```python
"""
Result under test: a Corbino disc (annulus a < r < b with ring contacts) of one
Drude electron species has R(B) = (1 + beta^2) ln(b/a) / (2 pi n e mu).
Symbols: n sheet density, mu mobility, B normal field, beta = mu B,
sigma0 = n e mu zero-field sheet conductivity, tau relaxation time.
Electrons have charge -e and B points along +z.
The conductivity tensor is found from electron orbits, and the potential from
finite elements in the plane, without assuming a radial field.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def orbit_tensor(beta):
    """sigma/sigma0 from orbits averaged over the time since a collision.
    Units: e = m = tau = n = 1, so the field equals beta."""
    columns = []
    for ex, ey in ((1.0, 0.0), (0.0, 1.0)):
        def motion(t, s):
            vx, vy = s[0], s[1]
            weight = np.exp(-t)
            return [-(ex + vy * beta), -(ey - vx * beta),
                    vx * weight, vy * weight]
        run = solve_ivp(motion, (0, 40), [0, 0, 0, 0], method="DOP853",
                        rtol=1e-9, atol=1e-12)
        columns.append(-run.y[2:, -1])
    return np.array(columns).T


def solve_sheet(x, y, sigma, closed):
    """Linear finite elements for div(sigma grad phi) = 0.
    First row of nodes: contact at 1. Last row: contact at 0.
    Other edges are insulating, or joined to each other if closed."""
    idx = np.arange(x.size).reshape(x.shape)
    if closed:
        p, q = idx, np.roll(idx, -1, axis=1)
    else:
        p, q = idx[:, :-1], idx[:, 1:]
    tri = np.concatenate([
        np.stack([p[:-1], p[1:], q[1:]], -1).reshape(-1, 3),
        np.stack([p[:-1], q[1:], q[:-1]], -1).reshape(-1, 3)])
    tx, ty = x.ravel()[tri], y.ravel()[tri]
    twice = ((tx[:, 1] - tx[:, 0]) * (ty[:, 2] - ty[:, 0])
             - (tx[:, 2] - tx[:, 0]) * (ty[:, 1] - ty[:, 0]))
    gx = np.stack([ty[:, 1] - ty[:, 2], ty[:, 2] - ty[:, 0],
                   ty[:, 0] - ty[:, 1]], 1) / twice[:, None]
    gy = np.stack([tx[:, 2] - tx[:, 1], tx[:, 0] - tx[:, 2],
                   tx[:, 1] - tx[:, 0]], 1) / twice[:, None]
    grad = np.stack([gx, gy], -1)
    area = np.abs(twice) / 2
    local = np.einsum("tia,tja->tij", grad @ sigma, grad) * area[:, None, None]
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    matrix = coo_matrix((local.ravel(), (rows, cols)),
                        shape=(x.size, x.size)).tocsr()
    phi = np.zeros(x.size)
    phi[idx[0]] = 1.0
    free = idx[1:-1].ravel()
    load = -(matrix @ phi)[free]
    phi[free] = spsolve(matrix[free][:, free].tocsc(), load)
    current = (matrix @ phi)[idx[0]].sum()
    field = -np.einsum("tia,ti->ta", grad, phi[tri])
    return dict(R=1 / current, I=current, phi=phi.reshape(x.shape),
                J=field @ sigma.T, area=area,
                cx=tx.mean(axis=1), cy=ty.mean(axis=1))


def disc_mesh(ratio, n_r, n_angle, closed):
    """Nodes of an annulus with a = 1, b = ratio; a cut disc gets finer
    elements near the cut and the contacts, where its field is singular."""
    s = np.linspace(0, 1, n_r + 1)
    if closed:
        angle = 2 * np.pi * np.arange(n_angle) / n_angle
    else:
        s = (1 - np.cos(np.pi * s)) / 2
        angle = np.pi * (1 - np.cos(np.pi * np.linspace(0, 1, n_angle + 1)))
    r = np.exp(s * np.log(ratio))
    return r[:, None] * np.cos(angle), r[:, None] * np.sin(angle)


# ---- example inputs: rough typical GaAs/AlGaAs electron gas, SI inside ----
n = 3e11 * 1e4
mu = 1e5 * 1e-4
mass_ratio = 0.067
T, B, I = 4.2, 0.2, 1e-6
a, b = 200e-6, 800e-6
contact_ohm_mm = 0.5
tau_energy = 1e-9
tau_power = 1.5      # tau ~ E^1.5 for remote ionized donors
e, hbar, kB = sc.e, sc.hbar, sc.k
m = mass_ratio * sc.m_e
beta = mu * B
ratio = b / a
log_ratio = np.log(ratio)
sigma0 = n * e * mu

# ---- conductivity tensor from orbits ----
betas = (0.5, 1.0, beta)
tensors = {0.0: orbit_tensor(0.0)}
for k in betas:
    tensors[k] = orbit_tensor(k)
for k, tensor in tensors.items():
    drude = np.array([[1, -k], [k, 1]]) / (1 + k * k)
    assert np.allclose(tensor, drude, atol=1e-6)

# ---- closed disc: potential, resistance, heat, circulating current ----
xd, yd = disc_mesh(ratio, 40, 200, True)
closed_R = {}
for k, tensor in tensors.items():
    disc = solve_sheet(xd, yd, tensor, True)
    closed_R[k] = disc["R"]
    formula = (1 + k * k) * log_ratio / (2 * np.pi)
    assert abs(disc["R"] / formula - 1) < 2e-3
    exact_phi = 1 - np.log(np.hypot(xd, yd)) / log_ratio
    assert np.max(np.abs(disc["phi"] - exact_phi)) < 2e-3
disc = solve_sheet(xd, yd, tensors[beta], True)
rc = np.hypot(disc["cx"], disc["cy"])
j_r = (disc["J"][:, 0] * disc["cx"] + disc["J"][:, 1] * disc["cy"]) / rc
j_a = (disc["J"][:, 1] * disc["cx"] - disc["J"][:, 0] * disc["cy"]) / rc
heat_r = np.sum(disc["area"] * j_r**2)
heat_a = np.sum(disc["area"] * j_a**2)
share = heat_a / (heat_a + heat_r)
assert abs((heat_a + heat_r) / disc["I"] - 1) < 2e-3
assert abs(share - beta**2 / (1 + beta**2)) < 2e-3
assert abs(np.sum(disc["area"] * j_a) / np.sum(disc["area"] * j_r)
           / beta - 1) < 2e-3
# field at the centre by the Biot-Savart sum, in units of mu0 I / a
centre = np.sum(disc["area"] * j_a / rc**2) / (4 * np.pi * disc["I"])
assert abs(centre / (beta * (1 - 1 / ratio) / (4 * np.pi)) - 1) < 5e-3

# ---- current line traced from the inner to the outer contact ----
def flow(s, state):
    r2 = state[0]**2 + state[1]**2
    j = tensors[beta] @ (state[:2] / r2)
    return [j[0], j[1], np.hypot(*j)]


def reach_outer(s, state):
    return np.hypot(state[0], state[1]) - ratio


reach_outer.terminal = True
trace = solve_ivp(flow, (0, 500), [1, 0, 0], events=reach_outer,
                  rtol=1e-9, atol=1e-11)
end = trace.y_events[0][0]
turn = np.arctan2(end[1], end[0])
assert abs(turn - beta * log_ratio) < 1e-4
assert abs(end[2] - np.sqrt(1 + beta**2) * (ratio - 1)) < 1e-3

# ---- long bar: side probes see no magnetoresistance ----
xb, yb = np.meshgrid(np.linspace(0, 6, 121), np.linspace(0, 1, 25),
                     indexing="ij")
bar = solve_sheet(xb, yb, tensors[beta], False)
bar_long = (bar["phi"][50, 0] - bar["phi"][70, 0]) / bar["I"]
bar_hall = (bar["phi"][60, -1] - bar["phi"][60, 0]) / bar["I"]
assert abs(bar_long - 1) < 5e-3
assert abs(bar_hall - beta) < 5e-3 * beta

# ---- disc with one radial insulating cut ----
def cut_ratios(radius_ratio, n_r, n_angle):
    xc, yc = disc_mesh(radius_ratio, n_r, n_angle, False)
    zero = solve_sheet(xc, yc, tensors[0.0], False)["R"]
    return np.array([solve_sheet(xc, yc, tensors[k], False)["R"] / zero
                     for k in betas])


cut_coarse = cut_ratios(ratio, 50, 120)
cut_fine = cut_ratios(ratio, 80, 192)
assert np.max(np.abs(cut_coarse / cut_fine - 1)) < 5e-3
closed_ratio = np.array([closed_R[k] / closed_R[0.0] for k in betas])
assert np.all(cut_fine < closed_ratio) and np.all(cut_fine > 1)
square = cut_ratios(np.exp(2 * np.pi), 100, 100)
assert np.max(np.abs(square / np.sqrt(1 + np.array(betas)**2) - 1)) < 1e-2

# ---- resistance from atomic-unit quantities, against the SI solution ----
a0 = sc.physical_constants["atomic unit of length"][0]
B_unit = sc.physical_constants["atomic unit of mag. flux density"][0]
n_au, mu_au, B_au = n * a0**2, mu * B_unit, B / B_unit
ohm_unit = hbar / e**2
R0 = log_ratio / (2 * np.pi * n_au * mu_au) * ohm_unit
RB = R0 * (1 + (mu_au * B_au)**2)
R_fem = closed_R[beta] / sigma0
assert abs(R_fem / RB - 1) < 2e-3

# ---- neglected effects ----
kF = np.sqrt(2 * np.pi * n)
EF = (hbar * kF)**2 / (2 * m)
tau = mu * m / e
path = hbar * kF / m * tau
thermal = kB * T / EF
grid = np.linspace(-40, 40, 16001)
window = 1 / (4 * np.cosh(grid / 2)**2)


def spread_ratio(t, k, power):
    """R(B)/R(0) if tau ~ E^power; t = kT/EF, k = zero-field mobility * B."""
    energy = np.maximum(1 + t * grid, 0)
    weight = energy * window
    weight = weight / weight.sum()
    times = energy**power
    times = times / np.sum(weight * times)
    return 1 / np.sum(weight * times / (1 + (k * times)**2))


# The leading term is tested at a tenth of T, where higher terms are small.
cold = thermal / 10
variance = tau_power**2 * np.pi**2 * cold**2 / 3
leading = -variance * beta**2 * (beta**2 - 3) / (1 + beta**2)**2
full = spread_ratio(cold, beta, tau_power) / (1 + beta**2) - 1
assert abs(full / leading - 1) < 0.03
spread_shift = spread_ratio(thermal, beta, tau_power) / (1 + beta**2) - 1

# Thermal damping of Landau oscillations, tested where it is not tiny.
step = grid[1] - grid[0]
damped = np.sum(window * np.cos(3 * grid / np.pi)) * step
assert abs(damped - 3 / np.sinh(3)) < 1e-8
landau = hbar * e * B / m
X = 2 * np.pi**2 * kB * T / landau
landau_factor = X / np.sinh(X)

R_contact = contact_ohm_mm * 1e-3 / (2 * np.pi) * (1 / a + 1 / b)
measured_ratio = (RB + R_contact) / (R0 + R_contact)
R_ballistic = sc.h / (4 * e**2 * kF * a)
interaction = (1 + beta**2) / (np.pi * kF * path)
B_loc = hbar / (2 * e * path**2)
B_self = sc.mu_0 * I / a * centre
J_in = I / (2 * np.pi * a)
E_in = J_in * (1 + beta**2) / sigma0
heat_capacity = np.pi**2 / 3 * kB * thermal
dT = J_in * E_in / n * tau_energy / heat_capacity

print(f"sheet density           {n * 1e-4:.2e} cm^-2")
print(f"mobility                {mu * 1e4:.2e} cm2/Vs")
print(f"effective mass          {mass_ratio:.3f} electron masses")
print(f"temperature             {T:.1f} K")
print(f"magnetic field          {B:.2f} T")
print(f"inner, outer radius     {a * 1e6:.0f}, {b * 1e6:.0f} um")
print(f"current                 {I * 1e6:.1f} uA")
print(f"beta = mu B             {beta:.3f}")
print(f"mobility, atomic units  {mu_au:.4e}")
print(f"field, atomic units     {B_au:.4e}")
print(f"ln(b/a)                 {log_ratio:.4f}")
print(f"sheet resistance        {1 / sigma0:.2f} ohm")
print(f"R(0)                    {R0:.2f} ohm")
print(f"R(B), formula           {RB:.2f} ohm")
print(f"R(B), finite elements   {R_fem:.2f} ohm")
print(f"R(B)/R(0), formula      {RB / R0:.3f}")
print(f"R(B), atomic units      {RB / ohm_unit:.5f}")
print(f"voltage at B            {I * RB * 1e3:.4f} mV")
print(f"circulating heat share  {share:.4f}")
print(f"current line turns by   {np.degrees(turn):.1f} degrees")
print(f"current line length     {end[2] * a * 1e6:.0f} um")
print(f"long bar rho(B)/rho(0)  {bar_long:.4f}")
print(f"long bar Hall/rho(0)    {bar_hall:.4f}")
print("R(B)/R(0) by finite elements: closed disc, cut disc, cut square")
for k, c1, c2, c3 in zip(betas, closed_ratio, cut_fine, square):
    print(f"  B = {k / mu:.2f} T, beta = {k:.1f}: {c1:.3f}, {c2:.2f}, {c3:.2f}")
print("Neglected effects")
print(f"Fermi energy            {EF / e:.5f} eV")
print(f"kT                      {kB * T / e:.6f} eV")
print(f"kT / Fermi energy       {thermal:.4f}")
print(f"relaxation time         {tau * 1e12:.2f} ps")
print(f"mean free path          {path * 1e6:.3f} um")
print(f"mean free path / a      {path / a:.5f}")
print(f"kF * mean free path     {kF * path:.1f}")
print(f"contact input           {contact_ohm_mm:.1f} ohm mm")
print(f"contact resistance      {R_contact:.3f} ohm")
print(f"ratio with contacts     {measured_ratio:.3f}")
print(f"shift by contacts       {100 * (measured_ratio * R0 / RB - 1):.2f} %")
print(f"ballistic resistance    {R_ballistic:.3f} ohm")
print(f"tau energy exponent     {tau_power:.1f}")
print(f"shift by tau(E)         {100 * spread_shift:.3f} %")
print(f"Landau spacing          {landau / e:.6f} eV")
print(f"Landau thermal factor   {landau_factor:.1e}")
print(f"interaction, order of   {100 * interaction:.1f} %")
print(f"localization field      {B_loc * 1e3:.2f} mT")
print(f"self-field at centre    {B_self:.1e} T")
print(f"energy relaxation input {tau_energy * 1e9:.1f} ns")
print(f"electron heating        {dT:.1e} K")
print("finished without a failed check")
```

It prints:

```
sheet density           3.00e+11 cm^-2
mobility                1.00e+05 cm2/Vs
effective mass          0.067 electron masses
temperature             4.2 K
magnetic field          0.20 T
inner, outer radius     200, 800 um
current                 1.0 uA
beta = mu B             2.000
mobility, atomic units  2.3505e+06
field, atomic units     8.5088e-07
ln(b/a)                 1.3863
sheet resistance        208.05 ohm
R(0)                    45.90 ohm
R(B), formula           229.52 ohm
R(B), finite elements   229.47 ohm
R(B)/R(0), formula      5.000
R(B), atomic units      0.05587
voltage at B            0.2295 mV
circulating heat share  0.8000
current line turns by   158.9 degrees
current line length     1342 um
long bar rho(B)/rho(0)  1.0000
long bar Hall/rho(0)    1.9999
R(B)/R(0) by finite elements: closed disc, cut disc, cut square
  B = 0.05 T, beta = 0.5: 1.250, 1.22, 1.12
  B = 0.10 T, beta = 1.0: 2.000, 1.82, 1.42
  B = 0.20 T, beta = 2.0: 5.000, 3.89, 2.24
Neglected effects
Fermi energy            0.01072 eV
kT                      0.000362 eV
kT / Fermi energy       0.0338
relaxation time         3.81 ps
mean free path          0.904 um
mean free path / a      0.00452
kF * mean free path     124.1
contact input           0.5 ohm mm
contact resistance      0.497 ohm
ratio with contacts     4.957
shift by contacts       -0.86 %
ballistic resistance    0.235 ohm
tau energy exponent     1.5
shift by tau(E)         -0.123 %
Landau spacing          0.000346 eV
Landau thermal factor   4.3e-08
interaction, order of   1.3 %
localization field      0.40 mT
self-field at centre    7.5e-10 T
energy relaxation input 1.0 ns
electron heating        1.4e-04 K
finished without a failed check
```
